# Interfacial excess free energy and its chemical-potential slope in strained cells

An interface energy taken from a supercell can fail to converge with the size of the cell. In the model studied below, an oxide is stretched by 6.5 % to match silicon. If the oxide's relaxed bulk energy is subtracted from the cell energy, the apparent interface energy is 11.8 eV/nm² with 4 oxide layers, 18.5 with 8 and 25.3 with 12. The interface has not changed; strain energy from the interior is being charged to it. A second fault appears when the interface holds extra oxygen: without a stated price for those atoms, terminations of different composition cannot be compared.

Both faults are cured by one definition. At fixed temperature and strain, minus its derivative with respect to the oxygen chemical potential then counts the excess oxygen at the interface.

## 1. No strain, no leftover atoms

Take a periodic cell containing a slab of silicon and a slab of an oxide MO₂. It has two interfaces, each of area $A$, equivalent by symmetry. Let $F$ be the free energy of the cell, $N_i$ its number of atoms of species $i$, and $g_S$ and $g_{ox}$ the bulk free energies per Si atom and per MO₂ unit. The stress normal to the layers is zero, so no normal work term appears.

Suppose first that neither crystal is strained and $N_O=2N_M$. The same atoms could then form two perfect crystals, and the cost of the interfaces is

$$2A\gamma=F-N_Sg_S-N_Mg_{ox}.$$

The factor 2 counts the interfaces. If they were inequivalent, the right side would equal $A(\gamma_1+\gamma_2)$, and this cell would give their average alone.

**Limit.** Replace the oxide by more silicon in perfect registry. Then $F=N_Sg_S$ and $\gamma=0$, as it must be when there is no interface.

## 2. Both crystals strained

Now hold both slabs at a common in-plane lattice constant $a$. For slabs thick enough that the interfaces do not influence each other,

$$F=N_S\,g_S(a)+N_M\,g_{ox}(a)+2A\gamma ,$$

where each $g(a)$ belongs to a bulk crystal with in-plane constant $a$ and its height relaxed. This is the state of the slab interior. These strained values must therefore be subtracted. If the relaxed values $g^0$ are used instead,

$$\gamma_{\rm wrong}=\frac{F-N_Sg_S^0-N_Mg_{ox}^0}{2A}
=\gamma+\frac{N_S(g_S-g_S^0)+N_M(g_{ox}-g_{ox}^0)}{2A},$$

which grows linearly with thickness.

**A model to test this.** The crystals are diamond-structure Si and fluorite-structure MO₂, with cubic constants 0.5431 and 0.510 nm. Nearest neighbours interact through

$$V(r)=D\{[1-e^{-\alpha(r-r_0)}]^2-1\},$$

with $D=2.3$ eV, $\alpha=14$ nm⁻¹ for Si–Si and $D=2.9$ eV, $\alpha=12$ nm⁻¹ for M–O. Second neighbours in silicon, and M–M and O–O neighbours in the oxide, are joined by springs of 100 and 300 eV/nm² respectively. All rest lengths are those of the unstrained crystals. Free atoms have zero energy, and the atoms are static, so $F$ is an energy here.

With silicon's in-plane constant, the surface cell has $A=0.5431^2/2=0.1475$ nm². The bulk energies, from three-dimensional neighbour sums, are

$$g_{ox}^0=-23.2000,\qquad g_{ox}=-22.7048\ \text{eV per MO}_2 .$$

The first is eight bonds of 2.9 eV. The difference, 0.4952 eV, is the strain energy. Silicon is unstrained, with $g_S=-4.6000$ eV.

The supercells are built separately as stacks of atomic planes whose spacings are relaxed. With the strained reference, 4, 8 and 12 oxide layers give $\gamma=5.1102$, 5.1100 and 5.1100 eV/nm². The relaxed reference should drift per layer by

$$\frac{0.4952}{2\times0.1475}=1.679\ \text{eV/nm}^2 .$$

Four layers then add 6.72 eV/nm², which is the step seen in the opening figures. The small excess at 4 layers may come from overlapping relaxations of the two interfaces; this was not examined separately.

**A second case.** At $a=0.530$ nm both crystals are strained. For cells with 12 Si planes and 8 oxide layers, enlarged to 12 oxide layers or to 16 Si planes, $\gamma$ changed by less than $10^{-5}$ eV/nm². This held for all three interface compositions introduced in section 4, and also at silicon's own lattice constant.

## 3. Leftover atoms

Let the oxygen count differ from $2N_M$. Choose $n_{ox}$ oxide units as bulk oxide, and count all $N_S$ silicon atoms as bulk silicon. The leftover atoms are bought from reservoirs at chemical potentials $\mu_i$:

$$2A\gamma=F-N_Sg_S-n_{ox}g_{ox}-(N_M-n_{ox})\mu_M-(N_O-2n_{ox})\mu_O. \tag{1}$$

Only leftovers are priced. If every atom were charged to a reservoir and the full bulk energies were subtracted as well, the bulk would be removed twice. That alone would shift $\gamma$ by $22.7/(2\times0.1475)\approx77$ eV/nm² in size for each oxide layer.

**Does the choice of $n_{ox}$ matter?** Raise $n_{ox}$ by one in (1). The right side changes by

$$-g_{ox}+\mu_M+2\mu_O .$$

This vanishes if the reservoirs are in equilibrium with the *strained* oxide,

$$\mu_M+2\mu_O=g_{ox}. \tag{2}$$

If they are in equilibrium with relaxed oxide instead, $\mu_M+2\mu_O=g^0_{ox}$ and each reassigned unit shifts $\gamma$ by 1.679 eV/nm² in size. One must then fix a convention. Choosing $n_{ox}=N_M$, so that every metal atom belongs to the oxide, removes $\mu_M$ altogether:

$$\boxed{\;\gamma=\frac{F-N_Sg_S-N_Mg_{ox}-(N_O-2N_M)\mu_O}{2A}\;} \tag{3}$$

**The same result from strain energies.** One may charge all atoms to relaxed reservoirs, with $\mu_S=g_S^0$ and $\mu_M=g_{ox}^0-2\mu_O$, provided that only the strain energies are subtracted in addition:

$$2A\gamma=F-\sum_iN_i\mu_i-N_S(g_S-g_S^0)-N_M(g_{ox}-g_{ox}^0).$$

The reservoir sum is $N_Sg_S^0+N_Mg_{ox}^0+(N_O-2N_M)\mu_O$. The relaxed energies cancel, and (3) returns.

**The slope.** Keep temperature $T$, strain, $N_S$ and $N_M$ fixed, but let the interface exchange oxygen with its reservoir. Since there is no normal work, equilibrium exchange gives $dF=\mu_O\,dN_O$. The bulk terms do not change, because a stoichiometric crystal at fixed $T$ and strain has a fixed free energy. Differentiating (3),

$$2A\,d\gamma=\mu_O\,dN_O-\mu_O\,dN_O-(N_O-2N_M)\,d\mu_O ,$$

so that

$$\left(\frac{\partial\gamma}{\partial\mu_O}\right)_{T,\,a}=-\Gamma_O,\qquad
\Gamma_O=\frac{N_O-2N_M}{2A}. \tag{4}$$

If the composition is frozen, $dN_O=0$ and the result is the same. The minus sign means that lowering $\mu_O$, which makes oxygen harder to draw from the reservoir, makes an oxygen-rich interface more costly.

The excess in (4) is relative to the oxide. For general $n_{ox}$, write $\Gamma_O'=(N_O-2n_{ox})/2A$ and $\Gamma_M'=(N_M-n_{ox})/2A$. Then $\Gamma_O'-2\Gamma_M'=\Gamma_O$, and $n_{ox}$ cancels. Varying $\mu_O$ under (2) forces $d\mu_M=-2\,d\mu_O$, which is how this combination arises.

**Limit.** If $N_O=2N_M$ the slope is zero: no oxygen has to be bought or sold to build the interface.

## 4. Three terminations

Let the oxygen plane at each interface hold $x=0$, 1 or 2 atoms per surface cell; a bulk plane holds 2. An oxide slab with $N_M$ metal planes has $N_M-1$ full inner oxygen planes, so per surface cell

$$N_O-2N_M=2(N_M-1)+2x-2N_M=2(x-1).$$

Each interface has excess $n_x=x-1$ per cell. Divided by 0.1475 nm², this is $-6.78$, 0 or $+6.78$ atoms per nm².

The bond between silicon and the oxide is given a depth $D_x=4.6$, 7.2 or 9.0 eV per cell, chosen as round numbers, with $\alpha=15$ nm⁻¹ and a rest gap of 0.20 nm. A weak spring (50 eV/nm², rest length 0.32 nm) joins each boundary plane to the second plane across. With $e_x$ the cell energy less both strained bulks, per interface cell,

$$\gamma_x=\frac{e_x-n_x\mu_O}{A},\qquad e_0=9.066,\quad e_1=0.754,\quad e_2=-6.613\ \text{eV}.$$

A bond count makes these values plausible. Each interface lacks $4-2x$ M–O bonds and one Si–Si bond relative to bulk, and gains $D_x$:

$$e_x\approx(4-2x)(2.9)+2.3-D_x=9.3,\ 0.9,\ -6.7\ \text{eV}.$$

The remaining differences, 0.1 to 0.2 eV, come from the springs, which the count omits. Without them every nearest-neighbour bond could relax to its rest length, even in the strained oxide, and the count would be exact.

Measure oxygen from half an O₂ molecule, whose energy per atom is roughly $-2.6$ eV: $\mu_O=-2.6\ \text{eV}+\Delta\mu_O$. At $\Delta\mu_O=-4.8$ eV, $\mu_O=-7.4$ eV and

$$\gamma_2=\frac{-6.613+7.4}{0.1475}\approx5.34\ \text{eV/nm}^2,$$

against $\gamma_1=5.11$ and $\gamma_0=11.30$ eV/nm². The stoichiometric value corresponds to 0.82 J/m².

Two lines cross where $\mu_O$ equals the energy of adding one oxygen atom. For $x=1$ and 2,

$$\mu_O=e_2-e_1=-7.367\ \text{eV},\qquad \Delta\mu_O=-4.77\ \text{eV}.$$

For $x=0$ and 1 the crossing lies at $-5.71$ eV. Between them the half-filled plane has the lowest $\gamma$ of the three; above $-4.77$ eV the full plane does. The positions follow from the chosen $D_x$ and are not predictions for a material. The digits hold for flat planes. If every atom in the cell is free to move, $e_0$ and $e_2$ stay, but $e_1$ falls to 0.748 eV, $\gamma_1$ to 5.07 eV/nm², and the crossings move to $-5.72$ and $-4.76$ eV.

## 5. An interface that exchanges atoms

At finite temperature the interface need not keep one composition. Let state $j$ of an interface of total area $\mathcal A$ have excess energy $\varepsilon_j$ and excess oxygen number $n_j$. With the bulk parts removed,

$$\gamma=-\frac{kT}{\mathcal A}\ln\Xi,\qquad \Xi=\sum_je^{-(\varepsilon_j-\mu_On_j)/kT}. \tag{5}$$

The derivative of each term brings down $n_j/kT$, so

$$\frac{\partial\gamma}{\partial\mu_O}=-\frac{kT}{\mathcal A}\,\frac1\Xi\sum_j\frac{n_j}{kT}e^{-(\varepsilon_j-\mu_On_j)/kT}=-\frac{\langle n\rangle}{\mathcal A}.$$

This is (4) with a mean excess. Differentiating $\langle n\rangle$, the numerator gives $\langle n^2\rangle/kT$ and the normalization gives $-\langle n\rangle^2/kT$:

$$\frac{\partial^2\gamma}{\partial\mu_O^2}=-\frac{\langle n^2\rangle-\langle n\rangle^2}{kT\,\mathcal A}\le0. \tag{6}$$

The curve is concave: raising $\mu_O$ can only raise the mean excess or leave it unchanged.

**Limit of low temperature.** The largest term dominates (5), and $\gamma$ tends to the lowest of the straight lines, one for each state $j$. The smooth bend becomes a corner wherever the lowest line changes. If neighbouring cells interact, mixed arrangements can add lines to the three of section 4.

**Limit of independent cells.** At the crossing of $x=1$ and 2, the two compositions have equal grand energy. Let each cell keep its energy $e_x$ whatever its neighbours hold. This is a simplification, because the O–O springs also join neighbouring cells, at about 0.04 eV per contact. A half-filled plane then has two equivalent placements, and a full plane has one. The empty plane lies $5.712-4.766\approx0.95$ eV higher and is negligible at 1000 K. The weights are therefore 2 and 1, which gives

$$\langle n\rangle=\tfrac13,\qquad \gamma=\frac{0.754-kT\ln3}{0.1475}\approx4.47\ \text{eV/nm}^2,$$

with $kT=0.0862$ eV.

**Coupled cells.** Now place eight cells in a periodic row and add a chosen coupling, 0.05 eV times the product of neighbouring excesses, so that neighbouring oxygen-rich cells repel. A transfer matrix gives $\gamma=4.495$ eV/nm², and its numerical slope is $-1.85187$ nm⁻². Listing all states and counting their atoms gives an excess of 1.85187 nm⁻². The curvature from the transfer matrix and that from the counted variance are both $-12.60$ eV⁻¹ nm⁻². The excess is $1.852\times0.1475=0.273$ atoms per cell, below the independent value of 1/3, as repulsion between rich cells requires. A row gives each cell two neighbours. On a 4×4 square lattice, with four neighbours and the same coupling, the excess is 0.236 and $\gamma=4.51$ eV/nm². The open interface lies 0.62 eV/nm², or 12 %, below the single stoichiometric line.

## 6. Changing temperature changes the slope

Let $T$ vary too, at fixed in-plane constant $a$. Now $dF=-S\,dT+\mu_O\,dN_O$, and each bulk term contributes its own entropy, $dg=-s_{\rm bulk}\,dT$. Repeating the differentiation of (3),

$$d\gamma=-s\,dT-\Gamma_O\,d\mu_O, \tag{7}$$

where $s$ is the cell entropy less both bulk entropies, divided by $2A$.

In the laboratory one may vary $\mu_O$ by heating at constant oxygen pressure $p$. For ideal O₂,

$$\Delta\mu_O=\tfrac12kT\ln\frac{p}{P^*(T)},\qquad P^*=\frac{kT\,z}{\lambda^3},$$

where $\lambda$ is the thermal wavelength and $z$ the internal partition function of the molecule. Dividing (7) by $d\mu_O$ along this path,

$$\left(\frac{d\gamma}{d\mu_O}\right)_p=-\Gamma_O-\frac{s}{(d\mu_O/dT)_p}.$$

For the row at 1000 K, $s=6.34\times10^{-4}$ eV K⁻¹ nm⁻² and $(d\mu_O/dT)_p=-4.93\times10^{-3}$ eV/K. Hence

$$-1.852+\frac{6.34\times10^{-4}}{4.93\times10^{-3}}=-1.852+0.129=-1.723\ \text{nm}^{-2}.$$

Differencing $\gamma$ directly along the isobar also gives $-1.723$. Reading this slope as an atom count would understate the excess by 7 %. This $s$ counts arrangements only. Giving each excess oxygen atom the three 60 meV modes of section 7 doubles $s$ to $1.3\times10^{-3}$ eV K⁻¹ nm⁻² and raises the error to 14 %. On a real substrate $a$ also grows on heating. In the model $\partial\gamma/\partial\ln a\approx-30$ eV/nm², so an expansion of about $4\times10^{-6}$ K⁻¹ adds a term roughly a fifth the size of the configurational $s$. Equation (4) therefore needs constant temperature.

## 7. Which oxygen potentials are allowed?

Silicon in contact with the oxide restricts $\mu_O$. Neglect temperature and strain in the bulk reactions, and let $H$ denote formation energies from the elements. SiO₂ does not grow if $2\Delta\mu_O<H_{\rm SiO_2}$. With $\Delta\mu_M=H_{\rm MO_2}-2\Delta\mu_O$, the disilicide does not form if $\Delta\mu_M<H_{\rm MSi_2}$. Together,

$$\tfrac12\left(H_{\rm MO_2}-H_{\rm MSi_2}\right)<\Delta\mu_O<\tfrac12H_{\rm SiO_2}.$$

Rough energies for hafnium compounds, $-12$, $-2.3$ and $-9.4$ eV, give $-4.85$ to $-4.70$ eV. A silicate MSiO₄, left out here, would lower the upper edge by half the energy released when it forms from the two oxides: by 0.1 eV if that energy is 0.2 eV. Even without it, the window is narrower than the uncertainty of such rounded inputs: an error of 0.5 eV in $H_{\rm MO_2}$ moves its lower edge by 0.25 eV. The strain neglected here matters as much: the 0.495 eV per MO₂ stored in the coherent model film would raise the lower edge to $-4.60$ eV, above the upper edge, and close the window. Temperature matters too: at 1000 K, a free energy of formation of SiO₂ near $-730$ kJ/mol puts the upper edge at about $-4.88$ eV, below the crossing, and the lower edge drops by roughly 0.1 eV. Whether a real window exists and contains the crossing at $-4.77$ eV is therefore undecided. Outside the window the lines describe interfaces that last only while the competing phase fails to form.

**Beside HfO₂ on silicon.** The lattice constants, the strain and the oxide's biaxial modulus of 559 GPa are in the rough range of cubic HfO₂ matched to Si(001). The adhesion depths are chosen, so 0.82 J/m² is a model result. Real gate oxides can be amorphous or polycrystalline, and can have a thin SiO₂-like layer beneath them. Such films break the assumption of a coherent crystal. In the coherent model film the strain energy is 14 eV/nm² per nm of oxide and equals $\gamma$ at a thickness of 0.36 nm. A film that relaxes sheds this energy. Equation (3) has already removed it from $\gamma$, but the accompanying change of interface bonding is not computed here. Where an SiO₂ layer is present there are two other interfaces, and this $\gamma$ does not apply.

Oxygen gas at ordinary vacuum pressures cannot hold the model interface at the crossing of $x=1$ and 2. At 1000 K the crossing corresponds to about $10^{-34}$ Torr of O₂, whereas $10^{-6}$ Torr gives $\Delta\mu_O=-1.98$ eV, far on the side where SiO₂ is favoured.

Other omissions can be sized at 1000 K:

- Vibrations of one oxygen atom per cell, with three rough 60 meV modes, contribute $-0.60$ eV/nm² before the matching bulk or reservoir part is subtracted. That is 12 % of the stoichiometric value, 5.11 eV/nm².
- A charge density of $10^{13}$ cm⁻² and a Fermi-level shift of 1 eV change $\gamma$ by 0.10 eV/nm², or 2 % of the same value. Charged interfaces need an electron reservoir in (1).
- Neutral oxygen vacancies in 3 nm of oxide, at a rough cost of 6.5 eV relative to O₂ and hence $6.5-4.77=1.73$ eV at the oxygen potential of the crossing, number $3\times10^{-7}$ per nm². This is negligible beside the excess of 1.85 per nm². Vacancies that give electrons to the silicon cost less and can be far more numerous, so they need a separate estimate.

**When the bulk composition varies.** If vacancies were plentiful, the oxide would hold $b(\mu_O)$ oxygen atoms per metal atom. Its bulk term must then be $\omega=f-b\mu_O$, with $f$ the free energy per metal atom:

$$2A\gamma=F-\mu_ON_O-N_Sg_S-N_M\,\omega(\mu_O).$$

Bulk equilibrium gives $df=\mu_O\,db$ at fixed $T$ and strain, hence $d\omega/d\mu_O=-b$. The slope becomes $-(N_O-bN_M)/2A$. It is again minus an excess, now measured against the oxide as it is at that $\mu_O$. Setting $b=2$ restores (4). The numerical output follows.

## Calculated quantities

```
in-plane strain of oxide: 6.49 %
interface cell area A: 0.1475 nm2
oxide bulk energy, relaxed: -23.2000 eV per MO2
oxide bulk energy, strained: -22.7048 eV per MO2
oxide strain energy: 0.4952 eV per MO2
silicon bulk energy: -4.6000 eV per atom
oxide biaxial modulus: 559 GPa
harmonic estimate of strain energy: 0.4870 eV per MO2
stoichiometric interface, gamma by oxide layers (eV/nm2):
  4 layers: strained ref 5.1102, relaxed ref 11.8256
  8 layers: strained ref 5.1100, relaxed ref 18.5409
  12 layers: strained ref 5.1100, relaxed ref 25.2563
shift per misassigned MO2 unit: 1.679 eV/nm2
energy of O in O2 (rough input): -2.6 eV
O count 0: excess -1 per cell = -6.781 per nm2, energy part 9.0659 eV
O count 1: excess +0 per cell = +0.000 per nm2, energy part 0.7536 eV
O count 2: excess +1 per cell = +6.781 per nm2, energy part -6.6129 eV
dmu_O -6.0 eV: gamma(0,1,2) = 3.159, 5.110, 13.474 eV/nm2
dmu_O -5.3 eV: gamma(0,1,2) = 7.905, 5.110, 8.728 eV/nm2
dmu_O -4.8 eV: gamma(0,1,2) = 11.296, 5.110, 5.337 eV/nm2
gamma stoichiometric: 0.819 J/m2
crossing 0/1 at dmu_O = -5.712 eV
crossing 1/2 at dmu_O = -4.766 eV
rough formation energies MO2, SiO2, MSi2: -12, -9.4, -2.3 eV
rough bulk limits of dmu_O: -4.85 to -4.70 eV
open row: 8 cells, 1000 K, coupling 0.05 eV, at the 1/2 crossing
gamma open: 4.4946 eV/nm2, single line: 5.1100 eV/nm2
slope from transfer matrix: -1.85187 per nm2
excess from enumeration: 1.85187 per nm2
curvature: -12.599, from variance: -12.599 per eV nm2
excess entropy: 6.336e-04 eV/(K nm2)
dmu_O/dT at fixed pressure: -4.929e-03 eV/K
slope along isobar: -1.72332 per nm2
O2 pressure at the crossing: 8.1e-35 Torr
dmu_O at 1e-6 Torr and 1000 K: -1.98 eV
vibration of one O per cell (60 meV modes): -0.60 eV/nm2
bulk vacancies in 3 nm oxide (6.5 eV rough): 3.1e-07 per nm2
1e13 cm-2 charges, 1 eV Fermi shift: 0.10 eV/nm2
strain energy per nm of oxide: 14.04 eV/nm2
oxide thickness whose strain energy equals gamma: 0.36 nm
```
